# The d-band to Fermi-surface absorption edge of a metal film

When the electrons of a gold film are heated, absorption near the d-band edge changes because empty states appear below the Fermi level and filled states above it. This tutorial derives the edge from the golden rule and two parabolic bands, and then evaluates it for a model gold film.

## 1. Premises and conventions

- Electrons are independent, with charge $-e$ and free mass $m$. SI units are used, and $\varepsilon_2$ is the imaginary part of the relative permittivity for fields varying as $e^{-i\omega t}$.
- The light field is uniform on the scale of a unit cell, so transitions conserve $\mathbf k$ and spin.
- The lower (d) band is full. The upper band has occupation $f(E)=1/[1+e^{(E-E_F)/k_BT}]$, where $T$ is the electron temperature. The chemical potential stays at $E_F$ and the bands do not change with $T$.
- Transitions come from patches around $\nu$ equivalent zone-boundary points (in the fcc zone, 4 for L and 3 for X). Let $k_\parallel$ run along the axis from the zone centre through such a point and $k_\perp$ across it, both measured from the point. A patch covers $|k_\parallel|\le K$ and all resonant $k_\perp$.
- Within the patches, $P^2$ denotes the squared momentum matrix element along the light polarisation, averaged over the $\nu$ points. It is constant.

The bands are

$$E_u=E_0+a k_\perp^2-b k_\parallel^2,\qquad E_l=E_0-G-a'k_\perp^2-b'k_\parallel^2,$$

with $a,b,a',b'>0$, $b\ge b'$ and $E_F>E_0$. The gap at the point itself is $G$, and we take $\hbar\omega>G$.

## 2. From the golden rule to $\varepsilon_2$

Take the vector potential $\mathbf A=\hat{\mathbf e}A_0\cos\omega t$ with zero scalar potential. The electric field amplitude is then $\omega A_0$. The coupling is $(e/m)\mathbf A\cdot\mathbf p$; the term in $A^2$ is uniform in space and cannot connect orthogonal states. The part that raises the energy has matrix element squared $(eA_0/2m)^2P^2$, so the upward rate for one pair of states is

$$W=\frac{2\pi}{\hbar}\left(\frac{eA_0}{2m}\right)^2P^2\,\delta(E_u-E_l-\hbar\omega).$$

Absorption minus stimulated emission carries the factor $f_l(1-f_u)-f_u(1-f_l)=f_l-f_u$, which is $1-f(E_u)$ for a full d band.

The absorbed power per volume is $\hbar\omega$ times the net rate per volume. It also equals the cycle average $\tfrac12\varepsilon_0\varepsilon_2\omega(\omega A_0)^2$. Equating the two gives

$$\varepsilon_2=\frac{\pi e^2P^2\nu}{\varepsilon_0m^2\omega^2}\int\frac{2\,d^3k}{(2\pi)^3}\,[1-f(E_u)]\,\delta(E_u-E_l-\hbar\omega),$$

where the integral covers one patch and the 2 counts spin.

Now insert $1=\int dE\,\delta(E-E_u)$ and collect the $\mathbf k$ integral:

$$\varepsilon_2=\frac{\pi e^2P^2\nu}{\varepsilon_0m^2\omega^2}\int D(E,\hbar\omega)\,[1-f(E)]\,dE,$$

$$D(E,\hbar\omega)=\int\frac{2\,d^3k}{(2\pi)^3}\,\delta(E-E_u)\,\delta(E_u-E_l-\hbar\omega).$$

$D$ is the joint density of states resolved by the final energy $E$.

## 3. Evaluating $D$

Let $u=k_\perp^2$ and $v=k_\parallel^2$. Since $d^2k_\perp=\pi\,du$, and both signs of $k_\parallel$ contribute, $d^3k\to\pi\,du\,dv/\sqrt v$.

With $x=E-E_0$ and $y=\hbar\omega-G$, the two delta functions require

$$x=au-bv,\qquad y-x=a'u+b'v.$$

These equations are linear in $u$ and $v$. Their determinant is $J=ab'+a'b$, which is also the Jacobian of $(x,y)$ with respect to $(u,v)$. Solving for $v$,

$$v=\frac{a(y-x)-a'x}{J}=\frac{ay-(a+a')x}{J}.$$

The delta functions therefore give

$$D=\frac{2\pi}{(2\pi)^3}\frac{1}{J\sqrt v}=\frac{1}{4\pi^2\sqrt J\,\sqrt{a(\hbar\omega-G)-(a+a')(E-E_0)}}.$$

This is the inverse square root of a form linear in $E$ and $\hbar\omega$.

**Limits.** The condition $v\ge0$ sets the highest final energy, and $v\le K^2$ sets the lowest:

$$E_{\max}=E_0+\frac{a(\hbar\omega-G)}{a+a'},\qquad E_{\max}-\Delta\le E\le E_{\max},\qquad \Delta=\frac{JK^2}{a+a'}.$$

The condition $u\ge0$ adds nothing: eliminating $x$ gives $u=[y+(b-b')v]/(a+a')$, which is positive because $y>0$ and $b\ge b'$.

## 4. The edge at temperature $T$

In the energy integral substitute $E=E_{\max}-\Delta q^2$, so that $q=|k_\parallel|/K$ runs from 0 to 1. In this variable

$$D=\frac{1}{4\pi^2\sqrt{J(a+a')\Delta}\;q},\qquad |dE|=2\Delta q\,dq.$$

The singularity cancels, and $\sqrt{\Delta/[J(a+a')]}=K/(a+a')$. Hence

$$\int D\,[1-f]\,dE=\frac{K}{2\pi^2(a+a')}\,S,$$

$$S(\omega,T)=\int_0^1\frac{dq}{1+\exp\{[E_F-E_{\max}(\omega)+\Delta q^2]/k_BT\}}.$$

The result is

$$\boxed{\;\varepsilon_2(\omega,T)=\frac{\nu e^2P^2K}{2\pi\varepsilon_0m^2\omega^2(a+a')}\,S(\omega,T)\;}$$

**Threshold.** As $T\to0$, the integrand is 1 where $\Delta q^2<E_{\max}-E_F$ and 0 elsewhere. Thus $S=0$ for $E_{\max}<E_F$. Above that, $S=\sqrt{(E_{\max}-E_F)/\Delta}$ until it reaches 1 at $E_{\max}=E_F+\Delta$. Setting $E_{\max}=E_F$ gives the edge

$$\hbar\omega_F=G+\left(1+\frac{a'}{a}\right)(E_F-E_0).$$

**Sign of the thermal change.** Heating raises the integrand where $E_F-E_{\max}+\Delta q^2$ is positive and lowers it where that quantity is negative. Therefore $\varepsilon_2$ rises with $T$ at and below $\hbar\omega_F$, and falls with $T$ wherever $E_{\max}>E_F+\Delta$.

## 5. Flat d band: a thermally smeared step

Let $a'$ and $b'$ tend to zero. Then $J\to0$ and $\Delta\to0$, while the integrated weight of $D$ tends to the finite value $K/(2\pi^2a)$. $D$ contracts to a delta function at $E=E_d+\hbar\omega$, where $E_d=E_0-G$ is the d level. The shape function becomes

$$S=1-f(E_d+\hbar\omega)=\frac{1}{1+e^{-z}},\qquad z=\frac{\hbar\omega-(E_F-E_d)}{k_BT}.$$

So $\omega^2\varepsilon_2$ is a step centred at $\hbar\omega=E_F-E_d$. To measure its smearing, differentiate:

$$\frac{dS}{dz}=\frac{1}{4\cosh^2(z/2)}.$$

This peaks at $z=0$ and falls to half its peak where $\cosh^2(z/2)=2$, that is at $z=\pm2\ln(1+\sqrt2)$. The full width at half maximum of the derivative is therefore

$$\delta(\hbar\omega)=4\ln(1+\sqrt2)\,k_BT,$$

or 3.53 $k_BT$.

## 6. Illustration: a gold film with hot electrons

Consider thermomodulation of a model gold film whose electron temperature rises from 300 K to 1000 K. The patches lie at the L points, so $\nu=4$. All band and coupling parameters in this table are assumed, so the results belong to the model.

| Assumed parameter | Value |
|---|---|
| Gap $G$ | 1.5 eV |
| $E_F-E_0$ | 0.8 eV |
| Upper band, $\hbar^2/(2a)$ | 0.2 $m$ |
| Upper band, $\hbar^2/(2b)$ | 0.3 $m$ |
| d band, $\hbar^2/(2a')$ | 2 $m$ |
| d band, $\hbar^2/(2b')$ | 2 $m$ |
| Patch limit $K$ | 2 nm⁻¹ |
| $P^2/m$ | 2 eV |

**Check of the full d band.** The highest d state lies $G+E_F-E_0$ below the Fermi level. Its empty fraction at 1000 K is less than $e^{-(G+E_F-E_0)/k_BT}$, which is 2.6 × 10⁻¹².

**Edge and energy scales.** The formulas of Sections 3 and 4 give $\hbar\omega_F$ = 2.38 eV and $\Delta$ = 0.115 eV. At 1000 K, $k_BT$ is 0.0862 eV, which is smaller than $\Delta$.

**Absorption.** Evaluate the boxed result at the edge and at 0.2 eV on either side. Differences are taken before rounding.

| $\hbar\omega$ (eV) | $\varepsilon_2$ at 300 K | $\varepsilon_2$ at 1000 K | Change |
|---|---|---|---|
| 2.18 | 0.001 | 0.269 | 0.268 |
| 2.38 | 0.747 | 1.168 | 0.421 |
| 2.58 | 2.493 | 2.098 | -0.395 |

The change is positive below and at the edge. It is negative in the last row, where $E_{\max}>E_F+\Delta$, as Section 4 requires.

**Flat-band comparison.** If the d band of this model were flat, the step would be centred at 2.30 eV. Its derivative width would grow from 0.0911 eV at 300 K to 0.304 eV at 1000 K.